# Delocalized internal coordinates and a projected constraint, worked through for formaldehyde: a numerical check

```python
"""Delocalized internal coordinates and a projected constraint.

Result under test: for primitives q(x) with B = dq/dx, the eigenvectors U of
G = B B^T with nonzero eigenvalues give rank(B) coordinates s = U^T q.  This is
3N-6 for a nonlinear molecule if the primitives are complete.  Projecting the
unit vector e_c of one primitive onto span(U), then Schmidt orthogonalizing U
against it, leaves 3N-7 free coordinates that keep q_c fixed to first order.
Using q_c itself in the back-transformation keeps it fixed in finite steps.

Symbols: x Cartesian positions (bohr); q = (CO, CH1, CH2, OCH1, OCH2, HCH, wag)
for formaldehyde; wag = e_O . (e_H1 x e_H2) with unit bond vectors from C.
Angles (rad) and wag are multiplied by a length of 1 bohr, so B is dimensionless.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import minimize
from pyscf import gto, scf, lib

lib.num_threads(1)
NAMES = ["CO", "CH1", "CH2", "OCH1", "OCH2", "HCH", "wag"]
PAIRS = [(0, 1), (0, 2), (1, 2)]
HCH, WAG = 5, 6


def planar_geometry(r_co, r_ch1, r_ch2, och1, och2):
    """Atoms C, O, H1, H2 in the yz plane; angles in degrees."""
    a, b = np.radians([och1, och2])
    return np.array([[0, 0, 0], [0, 0, r_co],
                     [0, r_ch1 * np.sin(a), r_ch1 * np.cos(a)],
                     [0, -r_ch2 * np.sin(b), r_ch2 * np.cos(b)]], float)


def bonds(x):
    arms = x[1:] - x[0]
    r = np.linalg.norm(arms, axis=1)
    return r, arms / r[:, None]


def primitives(x):
    r, e = bonds(x)
    angles = [np.arccos(e[i] @ e[j]) for i, j in PAIRS]
    return np.array([*r, *angles, e[0] @ np.cross(e[1], e[2])])


def b_matrix(x):
    r, e = bonds(x)
    b = np.zeros((7, 4, 3))
    for i in range(3):
        b[i, i + 1] = e[i]
        v = np.cross(e[(i + 1) % 3], e[(i + 2) % 3])
        b[WAG, i + 1] = (v - (v @ e[i]) * e[i]) / r[i]
    for row, (i, j) in enumerate(PAIRS, start=3):
        cosine = e[i] @ e[j]
        sine = np.sqrt(1 - cosine**2)
        b[row, i + 1] = (cosine * e[i] - e[j]) / (r[i] * sine)
        b[row, j + 1] = (cosine * e[j] - e[i]) / (r[j] * sine)
    b[:, 0] = -b[:, 1:].sum(axis=1)
    return b.reshape(7, 12)


def numerical_jacobian(function, x, h=1e-4):
    columns = []
    for k in range(x.size):
        d = np.zeros(x.size)
        d[k] = h
        d = d.reshape(x.shape)
        columns.append((function(x + d) - function(x - d)) / (2 * h))
    return np.array(columns).T


def rigid_motions(x):
    shifts = [np.tile(a, (len(x), 1)).ravel() for a in np.eye(3)]
    turns = [np.cross(a, x).ravel() for a in np.eye(3)]
    return np.array(shifts + turns)


def rank(matrix, tol=1e-7):
    return int(np.linalg.matrix_rank(matrix, tol=tol))


def all_distances(x):
    return np.array([np.linalg.norm(x[i] - x[j])
                     for i, j in itertools.combinations(range(len(x)), 2)])


def back_transform(x, rows, target):
    """Find positions where rows @ q(x) equals target, by Newton steps."""
    for _ in range(50):
        error = target - rows @ primitives(x)
        if np.max(np.abs(error)) < 1e-12:
            return x
        jac = rows @ b_matrix(x)
        x = x + (jac.T @ np.linalg.solve(jac @ jac.T, error)).reshape(4, 3)
    raise RuntimeError("back-transformation did not converge")


def hartree_fock(x, with_gradient=True):
    mol = gto.M(atom=[(s, tuple(p)) for s, p in zip("COHH", x)],
                unit="Bohr", basis="sto-3g", verbose=0)
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol, mf.conv_tol_grad = 1e-11, 1e-7
    energy = mf.kernel()
    assert mf.converged
    if not with_gradient:
        return energy
    return energy, mf.nuc_grad_method().kernel().ravel()


def optimize(x, rows, n_fixed):
    """BFGS in the coordinates rows @ q; the first n_fixed stay constant."""
    free = rows[n_fixed:]
    guess = np.diag([0.8, 0.35, 0.35, 0.2, 0.2, 0.2, 0.2])
    hessian = free @ guess @ free.T
    y = rows @ primitives(x)
    old_g = step = None
    for cycle in range(1, 41):
        energy, g_x = hartree_fock(x)
        jac = rows @ b_matrix(x)
        g_y = np.linalg.solve(jac @ jac.T, jac @ g_x)
        # internal coordinates must carry the whole Cartesian gradient
        assert np.max(np.abs(jac.T @ g_y - g_x)) < 2e-6
        g = g_y[n_fixed:]
        if np.max(np.abs(g)) < 1e-5:
            return x, energy, g_x, g_y, cycle
        if step is not None:
            dg = g - old_g
            if dg @ step > 1e-12:
                hs = hessian @ step
                hessian = (hessian + np.outer(dg, dg) / (dg @ step)
                           - np.outer(hs, hs) / (step @ hs))
        step = -np.linalg.solve(hessian, g)
        step *= min(1.0, 0.3 / np.linalg.norm(step))
        old_g = g
        y[n_fixed:] += step
        x = back_transform(x, rows, y)
    raise RuntimeError("optimization did not converge")


def numbers(values, digits=4):
    return " ".join(f"{round(float(v), digits) + 0.0:8.{digits}f}"
                    for v in values)


# ---- reference geometry, B matrix and the number of coordinates ----
x_ref = planar_geometry(2.30, 2.10, 2.15, 120.0, 130.0)
q_ref, b_ref = primitives(x_ref), b_matrix(x_ref)
rng = np.random.default_rng(7)
x_bent = x_ref + 0.1 * rng.standard_normal((4, 3))
for geometry in (x_ref, x_bent):
    assert np.allclose(b_matrix(geometry),
                       numerical_jacobian(primitives, geometry), atol=1e-7)
    assert np.max(np.abs(b_matrix(geometry) @ rigid_motions(geometry).T)) < 1e-12
    assert rank(rigid_motions(geometry)) == 6
    assert rank(b_matrix(geometry)) == 3 * 4 - 6

eigenvalues, vectors = np.linalg.eigh(b_ref @ b_ref.T)
vectors = vectors * np.sign(vectors[np.argmax(np.abs(vectors), axis=0),
                                    np.arange(7)])
nonzero = eigenvalues > 1e-8
U, null_vector = vectors[:, nonzero], vectors[:, ~nonzero]
assert U.shape[1] == 6 and null_vector.shape[1] == 1
null_vector = null_vector[:, 0]
assert np.allclose(np.abs(null_vector), np.array([0, 0, 0, 1, 1, 1, 0]) / 3**0.5,
                   atol=1e-7)
assert abs(abs(null_vector.sum()) - 3**0.5) < 1e-7
jac_s = numerical_jacobian(lambda x: U.T @ primitives(x), x_ref)
assert np.allclose(jac_s @ jac_s.T, np.diag(eigenvalues[nonzero]), atol=1e-6)

# stretches and bends alone miss the wag at the planar geometry only
rank_without_wag = rank(b_ref[:WAG])
assert rank_without_wag == 5 and rank(b_matrix(x_bent)[:WAG]) == 6
assert np.max(np.abs(b_ref[:WAG] @ b_ref[WAG])) < 1e-12
assert np.max(np.abs(rigid_motions(x_ref) @ b_ref[WAG])) < 1e-12

# other cases: random clusters, a coplanar cluster, a linear triatomic
for n_atoms in (4, 5, 6, 7):
    cluster = 3 * rng.standard_normal((n_atoms, 3))
    assert rank(numerical_jacobian(all_distances, cluster), 1e-5) == 3 * n_atoms - 6
flat = 3 * rng.standard_normal((5, 3))
flat[:, 0] = 0
rank_flat = rank(numerical_jacobian(all_distances, flat), 1e-5)
assert rank_flat == 2 * 5 - 3


def linear_primitives(x):
    first, second = x[1] - x[0], x[2] - x[0]
    r1, r2 = np.linalg.norm(first), np.linalg.norm(second)
    return np.array([r1, r2, *(first / r1 + second / r2)[:2]])


x_line = np.array([[0, 0, 0], [0, 0, 2.2], [0, 0, -2.0]], float)
rank_line = rank(numerical_jacobian(linear_primitives, x_line), 1e-5)
assert rank(rigid_motions(x_line)) == 5 and rank_line == 3 * 3 - 5

# ---- projection of the HCH constraint and Schmidt orthogonalization ----
e_c = np.eye(7)[HCH]
projected = U @ (U.T @ e_c)
projected_norm = np.linalg.norm(projected)
c = projected / projected_norm
assert np.allclose(c, np.array([0, 0, 0, -1, -1, 2, 0]) / 6**0.5, atol=1e-7)
assert rank(np.column_stack([U, e_c])) == 7     # unprojected: nothing drops out
assert rank(np.column_stack([U, c])) == 6       # projected: one vector drops out

overlap = U.T @ c
order = np.argsort(np.abs(overlap))
basis, residuals = [c], []
for k in order:
    v = U[:, k].copy()
    for member in basis:
        v -= member * (member @ v)
    residuals.append(np.linalg.norm(v))
    if residuals[-1] > 1e-6:
        basis.append(v / residuals[-1])
V = np.array(basis)
tails = np.append(np.cumsum(overlap[order][::-1]**2)[::-1], 0.0)
assert np.allclose(residuals, np.sqrt(tails[1:] / tails[:-1]), atol=1e-7)
assert V.shape == (6, 7) and np.allclose(V @ V.T, np.eye(6), atol=1e-10)
assert min(residuals[:-1])**2 >= 1 / 6 and residuals[-1] < 1e-10
assert np.max(np.abs(V[1:, HCH])) < 1e-10

# measured first-order change of HCH along every coordinate
jac = V @ b_ref
moves = jac.T @ np.linalg.inv(jac @ jac.T)
h = 1e-4
slopes = np.array([(primitives(x_ref + h * m.reshape(4, 3))[HCH]
                    - primitives(x_ref - h * m.reshape(4, 3))[HCH]) / (2 * h)
                   for m in moves.T])
assert abs(slopes[0] - projected_norm) < 1e-6
assert np.max(np.abs(slopes[1:])) < 1e-6

# ---- finite wag steps: projected combination held, or HCH itself held ----
exact_rows = np.vstack([e_c, V[1:]])
wag_index = 1 + int(np.argmax(np.abs(V[1:, WAG])))
assert abs(V[wag_index, WAG] - 1) < 1e-8
sine_product = np.prod(np.sin(q_ref[3:6]))
wag_report = []
for wag in (0.1, 0.2):
    y = V @ q_ref
    y[wag_index] += wag
    q_linear = primitives(back_transform(x_ref, V, y))
    drift = q_linear[HCH] - q_ref[HCH]
    estimate = -wag**2 / (6 * sine_product)
    assert abs(drift - (q_linear[3:6].sum() - 2 * np.pi) / 3) < 1e-9
    assert abs(drift / estimate - 1) < 2 * wag**2 + 1e-6
    y = exact_rows @ q_ref
    y[wag_index] += wag
    x_wagged = back_transform(x_ref, exact_rows, y)
    exact_drift = primitives(x_wagged)[HCH] - q_ref[HCH]
    assert abs(exact_drift) < 1e-10
    wag_report.append((wag, drift, estimate, exact_drift))

# ---- RHF/STO-3G relaxation with HCH fixed, starting from the wagged shape ----
e_start = hartree_fock(x_wagged, False)
x_con, e_con, g_con, gy_con, cycles = optimize(x_wagged, exact_rows, 1)
q_con, multiplier = primitives(x_con), gy_con[0]
assert abs(q_con[HCH] - q_ref[HCH]) < 1e-10
assert abs(q_con[1] - q_con[2]) < 3e-4 and abs(q_con[WAG]) < 1e-3
assert np.max(np.abs(g_con - multiplier * b_matrix(x_con)[HCH])) < 5e-5

# direct search over two bond lengths, without any B matrix
search = minimize(
    lambda p: hartree_fock(planar_geometry(p[0], p[1], p[1], 125, 125), False),
    [2.30, 2.10], method="Nelder-Mead",
    options={"xatol": 1e-4, "fatol": 1e-8, "maxfev": 100,
             "initial_simplex": [[2.30, 2.10], [2.35, 2.10], [2.30, 2.15]]})
assert search.success and abs(search.fun - e_con) < 2e-7
assert np.max(np.abs(search.x - q_con[:2])) < 1e-3

# multiplier against the slope of the constrained minimum energy
delta = 0.01
side_energies = []
for shift in (delta, -delta):
    y = exact_rows @ q_con
    y[0] += shift
    x_side = back_transform(x_con, exact_rows, y)
    side_energies.append(optimize(x_side, exact_rows, 1)[1])
slope = (side_energies[0] - side_energies[1]) / (2 * delta)
assert abs(slope - multiplier) < 5e-5           # difference error is O(delta^2)

x_free, e_free, g_free, _, free_cycles = optimize(x_con, U.T, 0)
q_free = primitives(x_free)
assert np.max(np.abs(g_free)) < 5e-5 and e_free < e_con

# ---- printed results ----
bohr = constants.physical_constants["Bohr radius"][0] / constants.angstrom
kj_mol = (constants.physical_constants["Hartree energy"][0]
          * constants.N_A / 1000)
deg = np.degrees
print("Reference CO, CH1, CH2 (bohr):", numbers(q_ref[:3]))
print("Reference OCH1, OCH2, HCH (deg):", numbers(deg(q_ref[3:6]), 2))
print("Primitives, atoms, rank of B:", len(q_ref), len(x_ref), rank(b_ref))
print("Rank without wag, planar:", rank_without_wag)
print("Rank, 5 coplanar atoms, all distances:", rank_flat)
print("Rank, linear triatomic:", rank_line)
print("Eigenvalues of G (dimensionless):")
print(numbers(eigenvalues))
print("Null vector, order", *NAMES)
print(numbers(null_vector * np.sign(null_vector.sum())))
print("U: rows primitives, columns nonzero eigenvalues ascending")
for name, row in zip(NAMES, U):
    print(f"{name:5s}", numbers(row))
print(f"Norm of projected HCH vector: {projected_norm:.6f}")
print("Normalized projected constraint c:")
print(numbers(c))
print("Overlaps of c with columns of U:")
print(numbers(overlap))
print("Schmidt order (column numbers from 1):", *(order + 1))
print("Schmidt residual norms in that order:")
print(numbers(residuals))
print("Free vectors: rows primitives, columns 1 to 5")
for name, row in zip(NAMES, V[1:].T):
    print(f"{name:5s}", numbers(row))
print(f"Slope of HCH along c coordinate: {slopes[0]:.6f}")
print(f"Largest slope along free ones: {np.max(np.abs(slopes[1:])):.1e}")
for wag, drift, estimate, exact_drift in wag_report:
    print(f"Wag {wag:.1f}: HCH drift, c.q held (deg): {deg(drift):.4f}")
    print(f"  second-order estimate (deg): {deg(estimate):.4f}")
    print(f"  drift, HCH held (deg): {abs(deg(exact_drift)):.1e}")
print(f"RHF/STO-3G energy at wagged start (hartree): {e_start:.6f}")
print(f"Constrained minimum (hartree): {e_con:.6f}")
print(f"Direct search minimum (hartree): {search.fun:.6f}")
print("Gradient evaluations, constrained and free:", cycles, free_cycles)
print("Constrained CO, CH (bohr):", numbers(q_con[:2]))
print("Constrained CO, CH (angstrom):", numbers(q_con[:2] * bohr))
print(f"Multiplier dE/dHCH (hartree/rad): {multiplier:.5f}")
print(f"Slope from constrained minima (hartree/rad): {slope:.5f}")
print(f"Free minimum (hartree): {e_free:.6f}")
print("Free CO, CH (bohr):", numbers(q_free[:2]))
print(f"Free HCH (deg): {deg(q_free[HCH]):.2f}")
print(f"Cost of constraint (hartree): {e_con - e_free:.6f}")
print(f"Cost of constraint (kJ/mol): {(e_con - e_free) * kj_mol:.3f}")
print("success")
```

Output:

```
Reference CO, CH1, CH2 (bohr):   2.3000   2.1000   2.1500
Reference OCH1, OCH2, HCH (deg):   120.00   130.00   110.00
Primitives, atoms, rank of B: 7 4 6
Rank without wag, planar: 5
Rank, 5 coplanar atoms, all distances: 7
Rank, linear triatomic: 4
Eigenvalues of G (dimensionless):
  0.0000   0.7535   0.7728   1.0000   1.8456   3.1719   3.4489
Null vector, order CO CH1 CH2 OCH1 OCH2 HCH wag
  0.0000   0.0000   0.0000   0.5774   0.5774   0.5774   0.0000
U: rows primitives, columns nonzero eigenvalues ascending
CO      0.0337  -0.4188   0.6307   0.0000  -0.0925   0.6459
CH1     0.4190   0.2816   0.5142   0.0000   0.6473  -0.2487
CH2    -0.4072   0.2053   0.5813   0.0000  -0.4722  -0.4809
OCH1    0.5984  -0.3112   0.0000   0.0000  -0.3614  -0.2848
OCH2   -0.5444  -0.3726   0.0000   0.0000   0.4579  -0.1476
HCH    -0.0540   0.6838   0.0000   0.0000  -0.0965   0.4323
wag     0.0000   0.0000   0.0000   1.0000   0.0000   0.0000
Norm of projected HCH vector: 0.816497
Normalized projected constraint c:
  0.0000   0.0000   0.0000  -0.4082  -0.4082   0.8165   0.0000
Overlaps of c with columns of U:
 -0.0661   0.8374   0.0000   0.0000  -0.1182   0.5295
Schmidt order (column numbers from 1): 4 3 1 5 6 2
Schmidt residual norms in that order:
  1.0000   1.0000   0.9978   0.9930   0.8452   0.0000
Free vectors: rows primitives, columns 1 to 5
CO      0.0000   0.6307   0.0338  -0.0929   0.7697
CH1     0.0000   0.5142   0.4199   0.6552  -0.3607
CH2     0.0000   0.5813  -0.4081  -0.4787  -0.5161
OCH1    0.0000   0.0000   0.5727  -0.4080  -0.0744
OCH2    0.0000   0.0000  -0.5727   0.4080   0.0744
HCH     0.0000   0.0000   0.0000   0.0000   0.0000
wag     1.0000   0.0000   0.0000   0.0000   0.0000
Slope of HCH along c coordinate: 0.816497
Largest slope along free ones: 7.3e-11
Wag 0.1: HCH drift, c.q held (deg): -0.1535
  second-order estimate (deg): -0.1532
  drift, HCH held (deg): 1.3e-14
Wag 0.2: HCH drift, c.q held (deg): -0.6187
  second-order estimate (deg): -0.6127
  drift, HCH held (deg): 1.3e-14
RHF/STO-3G energy at wagged start (hartree): -112.348101
Constrained minimum (hartree): -112.353543
Direct search minimum (hartree): -112.353543
Gradient evaluations, constrained and free: 6 6
Constrained CO, CH (bohr):   2.2953   2.0831
Constrained CO, CH (angstrom):   1.2146   1.1023
Multiplier dE/dHCH (hartree/rad): -0.02058
Slope from constrained minima (hartree/rad): -0.02058
Free minimum (hartree): -112.354347
Free CO, CH (bohr):   2.2993   2.0813
Free HCH (deg): 114.53
Cost of constraint (hartree): 0.000804
Cost of constraint (kJ/mol): 2.111
success
```
